Threshold-shift spread from a Poisson number of exponential trap steps

**Problem**

A small p-channel transistor with a SiO₂/HfO₂ gate stack is held under negative gate bias. Traps in the stack capture holes, and each captured hole increases the magnitude of the threshold voltage. Let V ≥ 0 be the increase since the start of stress, in mV. Many nominally identical devices receive the same stress, and V differs from one to the next.

Assume that

- the number n of charged traps in a device is Poisson distributed with mean N;
- each charged trap adds a step s > 0 with probability density (1/η) exp(−s/η), where η = 3 mV;
- the steps are independent of one another and of n, and they add.

The mean shift over the devices is M = 30 mV.

(a) Find the standard deviation σ of V.

(b) How much of the variance comes from the number of traps, and how much from the unequal steps?

(c) Find the full distribution of V. What fraction of devices shifts by more than 60 mV, and what would a normal law of the same mean and variance predict?

(d) The gate measures 70 nm × 40 nm and the equivalent oxide thickness is t = 1.0 nm, of which 0.6 nm is the SiO₂ interlayer. Is a 3 mV step reasonable? How far does σ move if the number of trap sites is finite (take 100), if the traps lie at different depths, if the mean count varies by 10% between devices, or if the stress is 10 K warmer than 398 K (take a mean count that follows an Arrhenius law with an activation energy of 0.10 eV)?

**Hints**

1. For (a), fix n first. Find the mean and variance of V at that n, then average over n. The conditional mean itself fluctuates, and this adds to the variance.
2. For (c), find the density of a sum of n exponential steps by repeated convolution, and weight it with the Poisson probability. Do not forget the devices with n = 0.
3. For (d), first show that the variance of V equals N⟨s²⟩ for any distribution of steps. For a finite number of sites, add the variances of the single sites.

**Solution**

*(a) The standard deviation.* The Poisson law describes many independent sites, each rarely charged. For K sites, each charged with probability p = N/K, the generating function of the count is

⟨zⁿ⟩ = [1 − p + pz]ᴷ = [1 + N(z − 1)/K]ᴷ → exp[N(z − 1)] for K → ∞.

The first derivative at z = 1 gives ⟨n⟩ = N, and the second gives ⟨n(n − 1)⟩ = N². Hence

Var n = ⟨n(n − 1)⟩ + ⟨n⟩ − ⟨n⟩² = N² + N − N² = N.

For the exponential step, the substitution y = s/η gives

⟨sʲ⟩ = ηʲ ∫₀^∞ yʲ e^(−y) dy = j! ηʲ,

so that ⟨s⟩ = η, ⟨s²⟩ = 2η² and Var s = 2η² − η² = η².

At fixed n the means add, and the variances add because the steps are independent:

⟨V⟩ₙ = nη,  Varₙ V = nη².

To average over n, write V − M = (V − nη) + (nη − M) and square. At fixed n the second bracket is constant and the first averages to zero, so the cross term vanishes. Therefore

Var V = ⟨nη²⟩ + ⟨(nη − M)²⟩ = Nη² + η² Var n = Nη² + η²N = 2Nη².

The mean is M = Nη. Eliminating N = M/η gives

σ² = 2ηM,  σ = √(2ηM).

With the given numbers, N = 30/3 = 10 and

σ = √(2 × 3 mV × 30 mV) = √(180 mV²) = 13.4 mV = 0.0134 V.

Drawing every step separately for 400 000 simulated devices gives 13.41 mV, in agreement with the formula.

This σ is the spread between devices. It is neither the reading error of one measurement nor the uncertainty of the mean over many devices.

*(b) The two parts.* The unequal steps contribute Nη² = 10 × 9 mV² = 90 mV². The fluctuating count contributes η²N, also 90 mV². They are equal because an exponential variable has a variance equal to the square of its mean. If either source were absent, σ would be √90 mV = 9.49 mV.

The relative spread is

σ/M = √(2N) η/(Nη) = √(2/N) = 0.447.

It falls as the number of traps grows. Suppose that the trap density is fixed and that η varies inversely with the gate area A. Then N is proportional to A, M does not change, and σ is proportional to 1/√A. Under these conditions, halving the area leaves the mean at 30 mV and raises σ by a factor √2, to about 19 mV.

*(c) The distribution.* Let gₙ(v) be the density of the sum of n steps. For n = 1 it is e^(−v/η)/η. The general form is

gₙ(v) = vⁿ⁻¹ e^(−v/η)/[ηⁿ (n − 1)!].

One more step is added by convolution:

gₙ₊₁(v) = ∫₀^v gₙ(u) (1/η) e^(−(v−u)/η) du
= e^(−v/η)/[ηⁿ⁺¹ (n − 1)!] ∫₀^v uⁿ⁻¹ du
= vⁿ e^(−v/η)/[ηⁿ⁺¹ n!].

This is the same form with n replaced by n + 1, which proves it by induction.

A device without a charged trap has V = 0. This happens with probability e^(−N) = 4.5 × 10⁻⁵. For v > 0 the density is

f(v) = Σₙ₌₁^∞ e^(−N) (Nⁿ/n!) gₙ(v)
= e^(−N−v/η) (N/η) Σₖ₌₀^∞ (Nv/η)ᵏ/[k! (k + 1)!],

where k = n − 1. The modified Bessel function has the series

I₁(2y) = y Σₖ₌₀^∞ y²ᵏ/[k! (k + 1)!].

With y = √(Nv/η), the sum equals I₁(2y)/y, and the prefactor becomes (N/η)/y = √(N/(ηv)). Thus

f(v) = e^(−N−v/η) √(N/(ηv)) I₁(2√(Nv/η)).

Numerical integration of this density, with the weight at V = 0 included, returns σ = 13.416 mV, the same as the formula.

The asymmetry follows from the generating function of V. At fixed n, ⟨e^(uV)⟩ₙ = ⟨e^(us)⟩ⁿ. Averaging over n with the result of part (a) gives

ln⟨e^(uV)⟩ = N[⟨e^(us)⟩ − 1],  u < 1/η.

The coefficient of uʲ/j! on the left is the j-th cumulant of V, and on the right it is N⟨sʲ⟩. The second cumulant is the variance, so

Var V = N⟨s²⟩

for any step distribution with finite second moment; the expansion above also needs the higher moments, but the variance follows directly from part (a) as N Var s + N⟨s⟩². The third cumulant is the third central moment, here 6Nη³. The skewness is

6Nη³/(2Nη²)^(3/2) = 3/√(2N) = 0.67.

The upper tail is therefore not that of a normal law. Summing the tails of the gₙ with their Poisson weights gives

P(V > 60 mV) = 0.0258.

A normal law with mean 30 mV and σ = 13.4 mV gives 0.0127, too small by a factor of 2.0. By symmetry it also puts 0.0127 of the devices below V = 0, where the model has none. The standard deviation alone is thus not enough to set a failure margin.

*(d) The device and the neglected effects.* Spread one elementary charge e uniformly over the interface between channel and oxide. In Gaussian units the gate capacitance is κA/(4πt), where κ = 3.9 belongs to SiO₂ because t is the equivalent SiO₂ thickness. The gate voltage needed to balance the charge is

ΔV = 4πet/(κA).

For A = 70 × 40 nm² = 2800 nm² this is 1.66 mV. The chosen mean step is 1.8 times as large as this value, which applies to a charge at the channel interface. A larger step is possible when current flows unevenly: a charge above a narrow current path affects the current more than the same charge spread over the gate. That mechanism is not calculated here, and η remains an input.

*Finite number of sites.* Let every device have exactly K sites, each charged independently with the same probability p = N/K. One site contributes a mean pη and a mean square 2pη², hence a variance 2pη² − p²η². Summing over K sites gives

σ² = K(2pη² − p²η²) = Nη²(2 − p).

For K = 100, p = 0.1 and σ = √(90 × 1.9) mV = 13.1 mV. The spread is smaller because the count has variance N(1 − p) instead of N: every device has the same number of sites, and each site holds at most one hole. Both assumptions matter. If the number of sites is itself Poisson distributed with mean 100, the charged count is again Poisson with mean N, by the argument of Variation 1, and σ returns to 13.4 mV. If K is fixed but the sites have unequal probabilities pᵢ with Σpᵢ = N, the same sum gives σ² = η²(2N − Σpᵢ²). Since N²/K ≤ Σpᵢ² ≤ N, σ then lies between 9.49 and 13.1 mV.

*Depth.* A charge at distance x from the channel, with x measured in equivalent oxide thickness, acts through the part t − x between it and the gate. Its step is reduced by w = 1 − x/t. Let the steps at each depth be exponential, with means proportional to w, and hold the overall mean step at η. The mean at one depth is then ηw/⟨w⟩, and Var V = N⟨s²⟩ gives

σ² = 2Nη² ⟨w²⟩/⟨w⟩² = 2ηM ⟨w²⟩/⟨w⟩².

For traps uniform over 0 < x < bt,

⟨w⟩ = 1 − b/2,  ⟨w²⟩ = 1 − b + b²/3.

For traps in the interlayer, b = 0.6 and the ratio is 0.52/0.70² = 1.061, so σ = 13.8 mV. For traps spread through the whole stack, uniformly in equivalent thickness, b = 1 and the ratio is (1/3)/(1/4) = 4/3, so σ = 15.5 mV. The HfO₂ layer is physically thicker than its equivalent thickness. Traps uniform in physical depth would therefore lie more towards the gate, and at the same mean step σ would be larger still. Holding the overall mean at 3 mV requires a mean step η/⟨w⟩ at the interface of 4.3 mV for b = 0.6 and 6 mV for b = 1. These are 2.6 and 3.6 times the charge-sheet value, so a 3 mV mean step is harder to justify for deeper traps.

*Spread of the mean count.* Let N vary between devices with relative standard deviation r. The average of the variance is still 2η²N, with N now the overall mean. The conditional mean, η times the local mean count, adds η²r²N² = r²M². Hence

σ² = 2ηM + r²M² = (180 + 9) mV² = 189 mV²

for r = 0.10, and σ = 13.7 mV.

*Temperature.* Assume that the mean count follows an Arrhenius law with an activation energy of 0.10 eV, while η stays fixed. A rise from 398 K to 408 K then increases M from 30 to 32.2 mV. Since σ is proportional to √M, it becomes 13.4 × √(32.2/30) mV = 13.9 mV.

*Comparison with real devices.* The dimensions, the 3 mV step and the charged-trap density, 10/(2800 nm²) = 3.6 × 10¹¹ cm⁻², are rough values meant for a small planar transistor. The same holds for the assumed site density of 3.6 × 10¹² cm⁻². With an overdrive of 0.70 V, dividing by t gives 7 MV/cm as an upper estimate of the inversion-charge part of the oxide field; the depletion charge adds to it. This is a high field, and the model contains neither the creation of new defects nor breakdown. Real stacks have traps in more than one layer, so a single exponential law for the steps is an idealisation. In the depth model above, dropping it raises σ by 3% for the interlayer and by 15% for the whole stack, at fixed mean step and mean shift.

**Variation 1: holes are lost before the measurement**

*Question.* Between the end of stress and the reading, each charged trap keeps its hole with probability f = 0.80, independently of its step and of the other traps. Find the new mean and standard deviation.

*Solution.* One initially charged trap contributes the factor 1 − f + fz to the generating function of the remaining count. With n initially charged traps the factor is raised to the power n. Replacing z by 1 − f + fz in the Poisson generating function gives

exp[N(1 − f + fz − 1)] = exp[fN(z − 1)].

The remaining count is again Poisson, with mean fN = 8. The remaining steps have the same exponential law, because survival does not depend on s. Hence

M_f = fM = 24 mV,
σ_f = √(2ηfM) = √(2 × 3 × 24) mV = 12.0 mV.

The mean falls by 20%, but σ falls by 11%, since it varies as √f. Multiplying the old σ by f would give 10.7 mV; that would be right if every device lost the same fraction of its shift. Random loss of whole steps adds its own spread.

The formula σ² = 2ηM therefore applies to the mean at the time of reading. The ratio σ²/(2M) remains 144/48 = 3 mV, so η can be found from delayed readings under these assumptions. If traps with small steps emit sooner, the surviving steps have a different distribution and this conclusion fails.

**Variation 2: the shift slows further capture**

*Question.* At fixed gate voltage, a larger V leaves less overdrive. Let the capture rate vary as the third power of the overdrive, which starts at 700 mV, and keep the first order in V. Find σ when the stress is continued until the mean is again 30 mV.

*Solution.* To first order,

(1 − V/700 mV)³ ≈ 1 − aV,  a = 3/(700 mV) = 0.00429 mV⁻¹.

Measure the exposure by τ, the mean shift that would have accumulated without feedback. In a short interval dτ, a device captures a hole with probability (1 − aV)dτ/η. The mean step is η, so

dM/dτ = ⟨1 − aV⟩ = 1 − aM.

With M = 0 at τ = 0, the solution is M = (1 − e^(−aτ))/a, and therefore e^(−aτ) = 1 − aM.

A step changes V² by 2Vs + s², whose average over s is 2ηV + 2η². Multiplying by the capture rate gives

d⟨V²⟩/dτ = ⟨(1 − aV)(2V + 2η)⟩
= 2M − 2a⟨V²⟩ + 2η(1 − aM).

Subtract d(M²)/dτ = 2M(1 − aM) = 2M − 2aM², and use ⟨V²⟩ − M² = σ²:

dσ²/dτ = 2η(1 − aM) − 2aσ² = 2η e^(−aτ) − 2aσ².

Multiplication by e^(2aτ) turns this into

d(σ² e^(2aτ))/dτ = 2η e^(aτ).

Since σ² = 0 at τ = 0, integration gives

σ² = 2η e^(−2aτ)(e^(aτ) − 1)/a
= 2η e^(−aτ)(1 − e^(−aτ))/a
= 2ηM(1 − aM).

Here aM = 0.129, and

σ = √(180 × 0.871) mV = 12.5 mV.

This is 7% below the value without feedback at the same mean. Devices that have shifted more capture more slowly, which draws the group together. For a → 0 the result returns to 2ηM.

An event-by-event simulation of the linear rate for 400 000 devices gives 12.49 mV against 12.52 mV from the formula. The difference is 0.3%, about two standard errors of the simulated value. The linear rate would become negative above V = 1/a = 233 mV, some 16 standard deviations above the mean, so that limit has no practical effect here. For shifts that are not small compared with the overdrive, the cubic rate itself must be used.

The numerical output below lists the main values used in this sheet.

Table of computed values

```
Mean single-trap step: 3.00 mV
Mean total shift: 30.00 mV
Mean trap count: 10.00 (dimensionless)
Variance from step sizes: 90.00 mV^2
Variance from trap count: 90.00 mV^2
Total variance: 180.00 mV^2
Standard deviation, formula: 13.416 mV
Standard deviation, formula: 0.01342 V
Standard deviation, quadrature: 13.416 mV
Standard deviation, sampling: 13.411 mV
Sampled devices: 400000 (count)
Standard deviation if one part is omitted: 9.487 mV
Relative spread sigma/mean: 0.4472 (dimensionless)
Skewness: 0.6708 (dimensionless)
Probability of no charged trap: 4.540e-05 (dimensionless)
Tail threshold: 60.0 mV
Tail probability, trap model: 0.02579 (dimensionless)
Tail probability, normal law: 0.01267 (dimensionless)
Tail ratio, trap/normal: 2.035 (dimensionless)
Gate width: 70.0 nm
Gate length: 40.0 nm
Equivalent oxide thickness: 1.00 nm
SiO2 interlayer thickness: 0.60 nm
SiO2 relative permittivity: 3.90 (dimensionless)
Charge-sheet step: 1.657 mV
Chosen step / sheet step: 1.810 (dimensionless)
Charged-trap density: 3.571e+11 cm^-2
Gate overdrive: 0.70 V
Inversion-charge oxide field, upper estimate: 7.00 MV/cm
Available sites: 100 (count)
Available-site density: 3.571e+12 cm^-2
Site occupation: 0.100 (dimensionless)
Sigma with finite sites: 13.077 mV
Fraction kept until readout: 0.80 (dimensionless)
Mean shift after emission: 24.00 mV
Sigma after emission: 12.000 mV
Capture-rate field power: 3.0 (dimensionless)
Feedback coefficient a: 0.004286 mV^-1
Feedback product a*M: 0.1286 (dimensionless)
Sigma with feedback, same mean: 12.524 mV
Sigma with feedback, simulation: 12.491 mV
Sigma, traps through interlayer: 13.821 mV
Sigma, traps through whole stack: 15.492 mV
Relative device spread of mean count: 0.10 (dimensionless)
Sigma with device spread: 13.748 mV
Operating temperature: 398.0 K
Temperature increase: 10.0 K
Activation energy: 0.10 eV
Mean shift when warmer: 32.222 mV
Sigma when warmer: 13.904 mV
```
